The absorption index of a single-layer attenuated phase shifter

Conventions. Light of vacuum wavelength λ falls perpendicularly on a flat, laterally uniform, nonmagnetic film of thickness d. Fields vary in time as exp(−iωt), so a wave travelling toward +z carries the factor exp(+i2πNz/λ) in a medium of complex index N = n + ik, with n > 1 and k ≥ 0. Air has index 1. The film covers part of a transparent mask substrate; the rest of the substrate is clear. The symbol τ denotes the field behind the film divided by the field behind the clear area, both taken in air at the plane of the film's outer surface. The transmission T = |τ|² is therefore relative to the clear area. Problems 1 to 5 neglect interface reflections: the field enters and leaves the film with unchanged amplitude. Problem 6 removes this premise.

Problem 1. From complex index to relative amplitude

A wave crosses the film, while a second wave of equal initial amplitude crosses an air layer of the same thickness. Find τ, and separate its phase from its magnitude.

Solution. Inside a uniform medium the field obeys the wave equation

d²E/dz² + (2πN/λ)² E = 0.

The forward solution is E(z) = E(0) exp(i2πNz/λ). Two differentiations bring down the factor (i2πN/λ)² = −(2πN/λ)², which cancels the second term.

Over the thickness d, the film multiplies the field by exp(i2πNd/λ), and the air layer multiplies it by exp(i2πd/λ). Their ratio is

τ = exp[i2π(N − 1)d/λ].

Inserting N = n + ik and using i·i = −1 gives

τ = exp[i2π(n − 1)d/λ] · exp(−2πkd/λ).

The first factor has magnitude 1 and carries the phase

φ = 2π(n − 1)d/λ.

The second factor is real and carries the attenuation. Squaring the magnitude gives

T = exp(−4πkd/λ).

The phase contains n − 1 because the comparison path runs through air. The attenuation contains k alone because air is taken as lossless. The exponent of T is twice that of |τ| because T is the square of the field magnitude.

Problem 2. The thickness that reverses the field

The field behind the film must be opposite in sign to the field behind the clear area. Find all thicknesses that achieve this, and the smallest of them.

Solution. Opposite sign means exp(iφ) = −1, which holds when φ is an odd multiple of π:

2π(n − 1)d/λ = (2·m + 1)π, with m = 0, 1, 2, …

Solving for d,

d_m = (2·m + 1) λ/[2(n − 1)].

The smallest thickness belongs to m = 0:

d₀ = λ/[2(n − 1)].

This film delays the wave by half a period relative to air, a phase shift of 180 degrees. A larger n gives a thinner film, since the product (n − 1)d₀ is fixed at λ/2.

With this thickness the relative amplitude is real and negative:

τ = −√T.

Let light from the film and light from the clear area overlap at a point in phase-preserving imaging. If their contributions there have magnitudes a√T and b, with a and b positive, and equal phases apart from the sign of τ, the two fields subtract and the total field has the amplitude b − a√T. It vanishes where b = a√T, which gives a dark point in the image.

Problem 3. The transmission that comes with the phase shift

The thickness has now been fixed by the phase. What transmission does a film of given n and k have, and can the thickness still be used to adjust it?

Solution. Insert d₀ into the transmission from Problem 1:

T = exp(−4πkd₀/λ)
  = exp{−(4πk/λ) · λ/[2(n − 1)]}
  = exp[−2πk/(n − 1)].

The wavelength has cancelled. It still matters through the values of n and k, which must be taken at the exposure wavelength.

Changing d continuously away from d₀ changes the phase away from π, so thickness is no free control of T once the phase is prescribed. A jump to the next larger allowed thickness keeps the sign reversal but, for k > 0, lowers T. For order m,

T_m = exp[−2π(2·m + 1)k/(n − 1)] = T₀^(2·m + 1).

With m = 1, for example, the transmission is the cube of its value at m = 0.

A film with k = 0 has T = 1 and τ = −1. Increasing k at fixed n lowers T without changing φ. In this reflection-free description, n sets the thickness and k then sets the transmission.

Problem 4. The required absorption index

A mask design prescribes both the reversed sign and a transmission T between 0 and 1. Find the required k for the thinnest film, and describe the acceptable materials in the plane of n and k.

Solution. Take the natural logarithm of the last result for m = 0:

ln T = −2πk/(n − 1).

Since −ln T = ln(1/T), this gives

k = (n − 1) ln(1/T)/(2π).

This is the required absorption index. It is positive because n > 1 and T < 1.

For a chosen T, the acceptable pairs (n, k) form a straight line that starts at the point (1, 0) and has slope

k/(n − 1) = ln(1/T)/(2π).

A material above this line absorbs too strongly: when its thickness is set for the phase π, its transmission is below the target. A material below the line transmits too much.

The slope for several targets is:

Target T (percent)    k/(n − 1)
6    0.448
10    0.366
20    0.256
30    0.192

A higher target transmission requires a smaller k at the same n. A higher n at the same target requires a larger k, because the film becomes thinner and must absorb the same fraction over a shorter path.

For a thicker film of order m, the required value is k/(2·m + 1), since the path is longer by the factor 2·m + 1.

Problem 5. Errors in thickness and index

A film was designed with the results above. Find the change in phase and transmission when (a) its thickness is d₀(1 + q), and (b) its index becomes n + δn + i(k + δk) at thickness d₀. Then (c) find the width of the k interval that keeps the transmission between T₁ and T₂, with T₁ < T₂, at fixed n and d₀.

Solution. (a) Both exponents in τ are proportional to thickness. Therefore

φ = π(1 + q),
T_new = T^(1+q).

The phase error is πq. For T < 1, a film that is too thick has too much phase shift and too little transmission. The two errors come from one cause and have a fixed relation.

(b) At thickness d₀ the new phase is

φ = 2π(n + δn − 1)d₀/λ = π + π δn/(n − 1).

The new transmission is

T_new = T exp[−2π δk/(n − 1)].

Here n − 1 is the design value, since it fixed d₀. An error in n appears in the phase, and an error in k appears in the transmission.

Suppose that δk/δn = k/(n − 1). The new material then lies on the same straight line as the design, because

(k + δk)/(n + δn − 1) = k/(n − 1).

A new thickness λ/[2(n + δn − 1)] then restores both the phase π and the target T. If the new material lies off the line, a thickness correction that restores the phase leaves a transmission error.

(c) The larger transmission T₂ belongs to the smaller k. Subtracting the two required values,

Δk = (n − 1)[ln(1/T₁) − ln(1/T₂)]/(2π)
   = (n − 1) ln(T₂/T₁)/(2π).

Problem 6. Restoring the interface reflections

The light reaches the film from a transparent substrate of real index nₛ > 0. Reflections at the substrate–film and film–air interfaces are now included. The incident wave inside the substrate is the same for the covered and clear areas. Find τ and the resulting conditions on the thickness and the absorption index.

Solution. For a wave passing from index A to index B at normal incidence, the Fresnel amplitude transmission is 2·A/(A + B), and the amplitude reflection is (A − B)/(A + B).

Write s = d/λ and β = 2πNs. The part that crosses the film once has the amplitude

[2nₛ/(nₛ + N)] · [2·N/(N + 1)] · exp(iβ).

Each additional round trip multiplies the amplitude by ρ exp(2iβ), where

ρ = [(N − 1)/(N + 1)] · [(N − nₛ)/(N + nₛ)].

Both reflections in ρ are seen from inside the film. For any real A > 0,

|N − A|² − |N + A|² = −4·n·A < 0,

so |ρ| < 1. Also |exp(2iβ)| ≤ 1. The sum over all round trips is thus a convergent geometric series with value 1/[1 − ρ exp(2iβ)].

The clear path has the amplitude [2nₛ/(nₛ + 1)] exp(i2πs). Dividing by it gives

τ = C exp[i2π(N − 1)s],

C = 2·N(nₛ + 1)/{(N + nₛ)(N + 1)[1 − ρ exp(2iβ)]}.

All interface effects are contained in C. Neglecting them means setting C = 1, which returns the result of Problem 1.

Now demand τ = −√T. On the branch that connects to the thinnest film, the phases and magnitudes give

2π(n − 1)s + arg C = π,
4πks = ln(1/T) + 2 ln|C|.

Solving each equation for the quantity it controls,

s = (π − arg C)/[2π(n − 1)],
k = [ln(1/T) + 2 ln|C|]/(4πs).

Since C itself depends on s and k, these equations can be used repeatedly. Starting with C = 1 gives s = 1/[2(n − 1)] and k = (n − 1) ln(1/T)/(2π), which are the earlier results. These values give a new C, which gives the next pair (s, k).

Problem 7. A silicon nitride based film

Design a silicon nitride based attenuated shifter for λ = 193 nm and T = 20 percent. Treat it as a model film with an assumed real index part n = 2.6 at this wavelength. Its absorption index k is the quantity to be chosen. Find:

(a) the thickness and required k without interface reflections;
(b) the effect of a thickness excess of 1 nm, and the k interval for a transmission between 18 and 22 percent;
(c) the phase and transmission when reflections are included, and the corrected design, with an assumed substrate index nₛ = 1.56.

Solution. (a) The thickness follows from Problem 2:

d₀ = λ/[2(n − 1)] = 60.3 nm.

The required absorption index follows from Problem 4:

k = (n − 1) ln(1/T)/(2π) = 0.410.

The film's complex index must therefore be 2.6 + 0.410i. Substitution into τ = exp[i2π(N − 1)d₀/λ] gives −√T = −0.447. The field magnitude behind the film is this fraction of the clear-area value, and its square is the prescribed transmission.

The value of k depends on the assumed n. If n were higher by 0.1 at the same target, the required k would rise by 0.0256, and the thickness would be 56.8 nm.

(b) The relative thickness error is q = (1 nm)/d₀ = 0.0166. It adds a phase of 2.98 degrees and changes the transmission to T^(1+q) = 19.5 percent.

At fixed n and d₀, the stated transmission limits allow a k interval of width

Δk = (n − 1) ln(T₂/T₁)/(2π) = 0.0511.

Its lower end is k = 0.386, and its upper end is k = 0.437. 

(c) Insert the thickness and k from part (a) into the full expression of Problem 6. The magnitude of the interface factor is |C| = 0.882. The phase shift becomes 176 degrees, and the transmission becomes 15.6 percent. For this model stack, the interfaces thus lower both quantities below their targets.

Six passes through the equations for s and k give the corrected design:

d = 61.8 nm,
k = 0.339.

With the unrounded values from the sixth pass, the full τ differs from −√T by less than 0.01 percent of the clear-area amplitude. The corrected film is thicker than the film of part (a) and has a smaller k. The extra thickness compensates the negative phase of C, and the smaller absorption compensates |C| < 1.

The two specifications belong to different premises. Without interface reflections, the model film needs k = 0.410 at d = 60.3 nm. With reflections at both film surfaces and the assumed substrate index, it needs k = 0.339 at d = 61.8 nm.